# A failing check and its repair

Subject: Scattering-Matrix Composition for Thick Barriers between Contacts of Different Effective Mass.

```python
"""Stable scattering-matrix composition for tunnelling through a sampled barrier.

Result under test: with psi and psi'/m continuous, composing interface and slab
scattering matrices gives r and t for any thickness, and
    T = (v_R/v_L)|t|^2,  R = |r|^2,  R + T = 1,  v = hbar k/m,
also when the two contacts have different effective masses.
Symbols: E energy, V potential, mu = mass/electron mass, k wave number,
u = k/mu (velocity in units hbar/electron mass), h slab width,
(r, t, tb, rb) = reflection and transmission from the left, then
transmission and reflection from the right. Lengths in nm, energies in eV.
Barrier: V = phi (1-x/w)^2, phi = 2 pi e^2 N w^2/eps (Gaussian units).
"""
import cmath
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18          # 2 m_e/hbar^2, 1/(eV nm^2)
E2 = sc.e / (4 * math.pi * sc.epsilon_0) * 1e9      # Gaussian e^2, eV nm
PHI, EPS = 0.8, 12.0
MU_METAL, MU_SEMI, V_METAL = 1.0, 0.2, -10.0


def depletion_width(density_cm3):
    return math.sqrt(EPS * PHI / (2 * math.pi * E2 * density_cm3 * 1e-21))


def sampled_barrier(density_cm3, n):
    """Masses, potentials and widths: left contact, n slabs, right contact."""
    w = depletion_width(density_cm3)
    h = w / n
    slabs = [PHI * (1 - (j + 0.5) / n)**2 for j in range(n)]
    return ([MU_METAL] + [MU_SEMI] * (n + 1),
            [V_METAL] + slabs + [0.0], [0.0] + [h] * n + [0.0])


def wave_numbers(barrier, energy):
    mu, pot, _ = barrier
    k = [cmath.sqrt(C * m * (energy - v)) for m, v in zip(mu, pot)]
    return k, [q / m for q, m in zip(k, mu)]


def star(A, B):
    """Join scattering matrices A (left) and B (right)."""
    rA, tA, tbA, rbA = A
    rB, tB, tbB, rbB = B
    D = 1 - rbA * rB
    joined = (rA + tbA * rB * tA / D, tB * tA / D,
              tbA * tbB / D, rbB + tB * rbA * tbB / D)
    return joined, math.log(abs(tB / D))


def scatter(barrier, energy):
    """Total matrix, ln T, all left parts, all right parts, and u."""
    k, u = wave_numbers(barrier, energy)
    width = barrier[2]
    parts = []
    for j in range(len(k) - 1):
        total = u[j] + u[j + 1]
        r = (u[j] - u[j + 1]) / total
        p = cmath.exp(1j * k[j + 1] * width[j + 1])
        parts.append((r, p * 2 * u[j] / total, p * 2 * u[j + 1] / total,
                      -r * p * p))
    left = [parts[0]]
    log_t = math.log(abs(parts[0][1]))
    for part in parts[1:]:
        joined, gain = star(left[-1], part)
        left.append(joined)
        log_t += gain
    right = [parts[-1]]
    for part in reversed(parts[:-1]):
        right.append(star(part, right[-1])[0])
    right.reverse()
    log_T = 2 * log_t + math.log(u[-1].real / u[0].real)
    return left[-1], log_T, left, right, u


def slab_currents(left, right, u):
    """Current and forward amplitude squared at the right edge of each slab."""
    current, forward = [], []
    for j in range(1, len(u) - 1):
        A, B = left[j - 1], right[j]
        a2 = abs(A[1] / (1 - A[3] * B[0]))**2
        rB = B[0]
        current.append(a2 * (u[j] * (1 - rB) * (1 + rB.conjugate())).real)
        forward.append(a2)
    return np.array(current), np.array(forward)


def high_precision(barrier, energy):
    """ln T and r from 40-digit backward propagation of (psi, psi'/mu)."""
    mp.mp.dps = 40
    mu, pot, width = barrier
    k = [mp.sqrt(mp.mpf(C) * mp.mpf(m) * (mp.mpf(energy) - mp.mpf(v)))
         for m, v in zip(mu, pot)]
    psi, slope = mp.mpc(1), 1j * k[-1] / mu[-1]
    for j in range(len(k) - 2, 0, -1):
        c, s = mp.cos(k[j] * width[j]), mp.sin(k[j] * width[j])
        psi, slope = (psi * c - slope * mu[j] * s / k[j],
                      slope * c + psi * k[j] / mu[j] * s)
    other = slope * mu[0] / (1j * k[0])
    a, b = (psi + other) / 2, (psi - other) / 2
    T = (k[-1] / mu[-1]) / (k[0] / mu[0]) / abs(a)**2
    return float(mp.log(mp.re(T))), complex(b / a)


def transfer_matrix(barrier, energy):
    """Double-precision forward transfer matrix of the amplitudes."""
    k, u = wave_numbers(barrier, energy)
    M = np.eye(2, dtype=complex)
    with np.errstate(all="ignore"):
        for j in range(len(k) - 1):
            q = u[j] / u[j + 1]
            p = cmath.exp(1j * k[j + 1] * barrier[2][j + 1])
            step = np.array([[p * (1 + q), p * (1 - q)],
                             [(1 - q) / p, (1 + q) / p]]) / 2
            M = step @ M
    return M


def continuous_log_T(density_cm3, energy):
    """ln T of the unsampled barrier by direct integration from the right."""
    w = depletion_width(density_cm3)
    kR = math.sqrt(C * MU_SEMI * energy)
    kL = math.sqrt(C * MU_METAL * (energy - V_METAL))

    def rhs(x, y):
        return [MU_SEMI * y[1], -C * (energy - PHI * (1 - x / w)**2) * y[0]]

    sol = solve_ivp(rhs, (w, 0.0), np.array([1.0, 1j * kR / MU_SEMI]),
                    method="DOP853", rtol=1e-12, atol=1e-12)
    assert sol.success
    psi, slope = sol.y[:, -1]
    a = (psi + slope * MU_METAL / (1j * kL)) / 2
    return math.log((kR / MU_SEMI) / (kL / MU_METAL) / abs(a)**2)


energy, n = 0.05, 1000
print(f"barrier height {PHI} eV, permittivity {EPS}, energy {energy} eV")
print(f"metal mass {MU_METAL} m, semiconductor mass {MU_SEMI} m")
print(f"metal band bottom {V_METAL} eV, slabs {n}")
print(f"Gaussian e^2 = {E2:.5f} eV nm")
k, u = wave_numbers(sampled_barrier(1e18, n), energy)
speed = sc.hbar / sc.m_e * 1e9
print(f"k metal {k[0].real:.5f}, k semiconductor {k[-1].real:.5f} 1/nm")
print(f"v metal {u[0].real*speed:.4e}, semiconductor {u[-1].real*speed:.4e} m/s")
print(f"velocity ratio v_R/v_L = {u[-1].real/u[0].real:.6f}")

for density in (1e18, 1e17, 1e15):
    barrier = sampled_barrier(density, n)
    w = depletion_width(density)
    h = w / n
    curvature = (barrier[1][1] - 2 * barrier[1][2] + barrier[1][3]) / h**2
    poisson = 4 * math.pi * E2 * density * 1e-21 / EPS
    assert abs(curvature / poisson - 1) < 1e-6

    S, log_T, left, right, u = scatter(barrier, energy)
    ref_log_T, ref_r = high_precision(barrier, energy)
    assert abs(log_T - ref_log_T) < 1e-9
    assert abs(S[0] - ref_r) < 1e-10
    assert abs(right[0][0] - S[0]) < 1e-10

    k = wave_numbers(barrier, energy)[0]
    G_sum = sum(q.imag * h for q in k[1:-1])
    s = energy / PHI
    G = 0.5 * math.sqrt(C * MU_SEMI * PHI) * w * (
        math.sqrt(1 - s) - s * math.acosh(1 / math.sqrt(s)))
    assert abs(G_sum / G - 1) < 1e-4
    print(f"--- donors {density:.0e} cm^-3: width {w:.3f} nm, h {h:.4f} nm")
    print(f"decay exponent G = {G:.4f}, log10 T = {log_T/math.log(10):.6f}")
    print(f"ln T minus 40-digit ln T = {log_T-ref_log_T:.1e}")

    M = transfer_matrix(barrier, energy)
    if density == 1e15:
        assert S[1] == 0 and not np.all(np.isfinite(M))
        print(f"stored |t| = {abs(S[1]):.1f}; transfer matrix finite: "
              f"{bool(np.all(np.isfinite(M)))}")
        continue

    ratio = u[-1].real / u[0].real
    T = ratio * abs(S[1])**2
    assert abs(math.log(T) - log_T) < 1e-9
    assert abs(right[0][1] / S[1] - 1) < 1e-9
    assert abs(ratio * S[1] / S[2] - 1) < 1e-9
    T_subtracted = ratio * abs(M[0, 0] - M[0, 1] * M[1, 0] / M[1, 1])**2
    T_determinant = ratio * abs(1 / (ratio * M[1, 1]))**2
    assert abs(T_subtracted / T - 1) > 0.5
    assert abs(T_determinant / T - 1) < 1e-9
    R = abs(S[0])**2
    assert abs(R + T - 1) < 1e-11
    J, forward = slab_currents(left, right, u)
    J /= u[0].real
    worst = np.max(np.abs(J / T - 1))
    assert worst < 1e-8
    print(f"T composed {T:.6e}, |M22| = {abs(M[1,1]):.3e}")
    print(f"T by subtraction {T_subtracted:.3e}, by determinant "
          f"{T_determinant:.6e}")
    print(f"1 - R in double precision = {1-R:.2e}")
    print(f"largest relative slab-current error = {worst:.1e}")
    if density == 1e18:
        for j in (99, 499, 899):
            print(f"x {(j+1)*h:.3f} nm: |a|^2 {forward[j]:.3e}, "
                  f"J/J_in {J[j]:.6e}")

print("--- sampling error at 1e18 cm^-3")
exact_log_T = continuous_log_T(1e18, energy)
print(f"continuous barrier T = {math.exp(exact_log_T):.6e}")
errors = []
for slabs in (200, 400, 800):
    errors.append(scatter(sampled_barrier(1e18, slabs), energy)[1]
                  - exact_log_T)
    print(f"{slabs} slabs: error of ln T = {errors[-1]:.3e}")
for coarse, fine in zip(errors, errors[1:]):
    assert 3.5 < coarse / fine < 4.5
print(f"error ratios {errors[0]/errors[1]:.3f}, {errors[1]/errors[2]:.3f}")

thin_energy, thin_density = 0.5, 1e20
barrier = sampled_barrier(thin_density, n)
S, log_T, left, right, u = scatter(barrier, thin_energy)
k = wave_numbers(barrier, thin_energy)[0]
R, t2 = abs(S[0])**2, abs(S[1])**2
T = u[-1].real / u[0].real * t2
T_back = u[0].real / u[-1].real * abs(S[2])**2
wrong_k = k[-1].real / k[0].real * t2
ref_log_T, ref_r = high_precision(barrier, thin_energy)
assert abs(log_T - ref_log_T) < 1e-9 and abs(S[0] - ref_r) < 1e-10
assert abs(R + T - 1) < 1e-10 and abs(T_back - T) < 1e-10
assert abs(R + t2 - 1) > 1e-2 and abs(R + wrong_k - 1) > 1e-2
J = slab_currents(left, right, u)[0] / u[0].real
assert np.max(np.abs(J / T - 1)) < 1e-8
print(f"--- thin: donors {thin_density:.0e} cm^-3, energy {thin_energy} eV")
print(f"width {depletion_width(thin_density):.4f} nm, "
      f"v_R/v_L {u[-1].real/u[0].real:.6f}, k_R/k_L "
      f"{k[-1].real/k[0].real:.6f}")
print(f"R {R:.8f}, |t|^2 {t2:.8f}, T {T:.8f}, reverse T {T_back:.8f}")
print(f"R+T-1 = {R+T-1:.1e}")
print(f"R+|t|^2 = {t2+R:.6f}, R+(k_R/k_L)|t|^2 = {wrong_k+R:.6f}")
print("checks complete")
```

The run ends like this:

```
barrier height 0.8 eV, permittivity 12.0, energy 0.05 eV
metal mass 1.0 m, semiconductor mass 0.2 m
metal band bottom -10.0 eV, slabs 1000
Gaussian e^2 = 1.43996 eV nm
k metal 16.24133, k semiconductor 0.51232 1/nm
v metal 1.8802e+06, semiconductor 2.9655e+05 m/s
velocity ratio v_R/v_L = 0.157720
--- donors 1e+18 cm^-3: width 32.574 nm, h 0.0326 nm
decay exponent G = 28.0121, log10 T = -24.071484
ln T minus 40-digit ln T = 2.1e-14
T composed 8.482349e-25, |M22| = 2.734e+12
T by subtraction 2.491e-06, by determinant 8.482349e-25
1 - R in double precision = -4.44e-16
largest relative slab-current error = 7.8e-15
x 3.257 nm: |a|^2 1.576e-05, J/J_in 8.482349e-25
x 16.287 nm: |a|^2 2.328e-20, J/J_in 8.482349e-25
x 29.317 nm: |a|^2 5.880e-24, J/J_in 8.482349e-25
--- donors 1e+17 cm^-3: width 103.008 nm, h 0.1030 nm
decay exponent G = 88.5820, log10 T = -76.688031
ln T minus 40-digit ln T = 5.7e-14
T composed 2.051017e-77, |M22| = 5.560e+38
T by subtraction 2.604e+47, by determinant 2.051017e-77
1 - R in double precision = 1.33e-15
largest relative slab-current error = 1.1e-14
Traceback (most recent call last):
  File "check.py", line 159, in <module>
    S, log_T, left, right, u = scatter(barrier, energy)
                               ^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 74, in scatter
    right.append(star(part, right[-1])[0])
                 ^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 52, in star
    return joined, math.log(abs(tB / D))
                   ^^^^^^^^^^^^^^^^^^^^^
ValueError: math domain error
```

Likely cause: The fault was in the program, not in the physics. The joining function took the logarithm of |t_B/D| every time it was called. In the right-to-left scan, B is the whole accumulated right part, and for the thickest barrier its transmission amplitude underflows to zero, so the logarithm failed. The function now returns the factor t_B/D itself, and the logarithm is taken only in the left-to-right scan, where B is a single interface and slab whose amplitude cannot underflow here; no tested quantity, case or tolerance has changed.

The change:

```diff
@@ -44,5 +44,5 @@
 
 def star(A, B):
-    """Join scattering matrices A (left) and B (right)."""
+    """Join scattering matrices A (left) and B (right); also return tB/D."""
     rA, tA, tbA, rbA = A
     rB, tB, tbB, rbB = B
@@ -50,5 +50,5 @@
     joined = (rA + tbA * rB * tA / D, tB * tA / D,
               tbA * tbB / D, rbB + tB * rbA * tbB / D)
-    return joined, math.log(abs(tB / D))
+    return joined, tB / D
 
 
@@ -67,9 +67,11 @@
     log_t = math.log(abs(parts[0][1]))
     for part in parts[1:]:
-        joined, gain = star(left[-1], part)
+        # the added part is one thin slab, so its factor never underflows
+        joined, factor = star(left[-1], part)
         left.append(joined)
-        log_t += gain
+        log_t += math.log(abs(factor))
     right = [parts[-1]]
     for part in reversed(parts[:-1]):
+        # here the transmission of the accumulated part may underflow to zero
         right.append(star(part, right[-1])[0])
     right.reverse()
```

After the repair:

```
barrier height 0.8 eV, permittivity 12.0, energy 0.05 eV
metal mass 1.0 m, semiconductor mass 0.2 m
metal band bottom -10.0 eV, slabs 1000
Gaussian e^2 = 1.43996 eV nm
k metal 16.24133, k semiconductor 0.51232 1/nm
v metal 1.8802e+06, semiconductor 2.9655e+05 m/s
velocity ratio v_R/v_L = 0.157720
--- donors 1e+18 cm^-3: width 32.574 nm, h 0.0326 nm
decay exponent G = 28.0121, log10 T = -24.071484
ln T minus 40-digit ln T = 2.1e-14
T composed 8.482349e-25, |M22| = 2.734e+12
T by subtraction 2.491e-06, by determinant 8.482349e-25
1 - R in double precision = -4.44e-16
largest relative slab-current error = 7.8e-15
x 3.257 nm: |a|^2 1.576e-05, J/J_in 8.482349e-25
x 16.287 nm: |a|^2 2.328e-20, J/J_in 8.482349e-25
x 29.317 nm: |a|^2 5.880e-24, J/J_in 8.482349e-25
--- donors 1e+17 cm^-3: width 103.008 nm, h 0.1030 nm
decay exponent G = 88.5820, log10 T = -76.688031
ln T minus 40-digit ln T = 5.7e-14
T composed 2.051017e-77, |M22| = 5.560e+38
T by subtraction 2.604e+47, by determinant 2.051017e-77
1 - R in double precision = 1.33e-15
largest relative slab-current error = 1.1e-14
--- donors 1e+15 cm^-3: width 1030.077 nm, h 1.0301 nm
decay exponent G = 885.8205, log10 T = -769.163401
ln T minus 40-digit ln T = 2.5e-12
stored |t| = 0.0; transfer matrix finite: False
--- sampling error at 1e18 cm^-3
continuous barrier T = 8.482396e-25
200 slabs: error of ln T = -1.356e-04
400 slabs: error of ln T = -3.417e-05
800 slabs: error of ln T = -8.559e-06
error ratios 3.967, 3.992
--- thin: donors 1e+20 cm^-3, energy 0.5 eV
width 3.2574 nm, v_R/v_L 0.487950, k_R/k_L 0.097590
R 0.68104161, |t|^2 0.65367018, T 0.31895839, reverse T 0.31895839
R+T-1 = -5.0e-15
R+|t|^2 = 1.334712, R+(k_R/k_L)|t|^2 = 0.744833
checks complete
```
